# Isotropic scattering in an ellipsoidal silicon valley: which directions are uniform?: a program that tests the result

```python
"""Isotropic scattering in an ellipsoidal silicon valley.

Result under test: if the squared matrix element is the same for all final
states of one energy, these states are uniform on the sphere of
w_i = k_i / sqrt(m_i), not in the direction of k.  Relative to a uniform
distribution the density of k directions per solid angle is
1 / (m_t sqrt(m_l) Q^1.5),  Q = c^2/m_l + (1-c^2)/m_t,
c = cosine of the angle between k and the long axis.
m_l, m_t: longitudinal and transverse mass in units of the electron mass.
Rule "sphere": uniform directions of w.  Rule "naive": uniform directions of k.
Both rules are also run in a Monte Carlo simulation of drift and diffusion.
In the simulation energy is in kT, time in tau0 = tau(E=kT), and w is scaled
so that E = |w|^2/2; the scattering rate is sqrt(E).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(2024)
q_e, hbar, m0, k_B = const.e, const.hbar, const.m_e, const.k
m_l, m_t = 0.92, 0.19
masses = np.array([m_t, m_t, m_l])
root_m = np.sqrt(masses)
m_dos = (m_l * m_t**2) ** (1 / 3)
T = 77.0
kT = k_B * T
alpha = 0.5                                   # nonparabolicity, 1/eV
c_kin = hbar**2 / (2 * m0) / q_e * 1e18       # hbar^2/2m0 in eV nm^2
rho, s_long, s_trans = 2330.0, 9000.0, 5300.0
Xi = 9.0                                      # isotropic acoustic potential, eV
donors = 1e19                                 # per m^3


def energy(k, a):
    """Band energy in eV; k has shape (3, ...) in 1/nm."""
    gamma = c_kin * np.tensordot(1 / masses, k**2, axes=1)
    return 2 * gamma / (1 + np.sqrt(1 + 4 * a * gamma))


def surface_point(u, phi, E, a):
    w = np.sqrt(E * (1 + a * E) / c_kin)
    s = np.sqrt(1 - u**2)
    return w * root_m * np.array([s * np.cos(phi), s * np.sin(phi), u])


def surface_element(u, phi, E, a, h=1e-5):
    """Area per du dphi and |grad_k E|, both by finite differences."""
    du = (surface_point(u + h, phi, E, a) - surface_point(u - h, phi, E, a)) / (2 * h)
    dp = (surface_point(u, phi + h, E, a) - surface_point(u, phi - h, E, a)) / (2 * h)
    k = surface_point(u, phi, E, a)
    grad = [(energy(k + h * e, a) - energy(k - h * e, a)) / (2 * h) for e in np.eye(3)]
    return np.linalg.norm(np.cross(du, dp)), np.linalg.norm(grad)


def relative_density(c):
    Q = c**2 / m_l + (1 - c**2) / m_t
    return 1 / (m_t * np.sqrt(m_l) * Q**1.5)


def cumulative(c):
    return c / np.sqrt(c**2 + m_l / m_t * (1 - c**2))


# --- count k-space states in an energy shell of the nonparabolic band
E_top = 0.1
half_box = root_m * np.sqrt(E_top * (1 + alpha * E_top) / c_kin)
k_pts = (2 * rng.random((3, 1500000)) - 1) * half_box[:, None]
E_pts = energy(k_pts, alpha)
k_shell = k_pts[:, (E_pts > 0.8 * E_top) & (E_pts < E_top)]
cosine = np.abs(k_shell[2]) / np.sqrt((k_shell**2).sum(axis=0))
n_shell = cosine.size
edges = np.linspace(0, 1, 11)
counts = np.histogram(cosine, edges)[0]
for lo, hi, n in zip(edges[:-1], edges[1:], counts):
    p = quad(relative_density, lo, hi)[0]
    assert abs(n - n_shell * p) < 5 * np.sqrt(n_shell * p * (1 - p))
steps_cdf = (np.arange(n_shell) + 0.5) / n_shell
cosine.sort()
gap_sphere = np.max(np.abs(cumulative(cosine) - steps_cdf))
gap_naive = np.max(np.abs(cosine - steps_cdf))
assert gap_sphere < 2.2 / np.sqrt(n_shell)
assert gap_naive > 0.1
c30 = np.cos(np.pi / 6)
cone_count = np.mean(cosine > c30)
cone_sphere, cone_naive = 1 - cumulative(c30), 1 - c30
assert abs(cone_count - cone_sphere) < 5 * np.sqrt(0.25 / n_shell)

# --- dS/|grad E| is constant on the w sphere, the area dS alone is not
nodes, weights = np.polynomial.legendre.leggauss(20)
elements = np.array([surface_element(u, 0.7, E_top, alpha) for u in nodes])
area = elements[:, 0]
state_weight = area / elements[:, 1]
w_top = np.sqrt(E_top * (1 + alpha * E_top) / c_kin)
expected_weight = m_t * np.sqrt(m_l) * w_top * (1 + 2 * alpha * E_top) / (2 * c_kin)
assert np.allclose(state_weight, expected_weight, rtol=1e-4)
share_area = np.sum(weights * nodes**2 * area) / np.sum(weights * area)

# --- longitudinal energy share under the naive rule
r = m_t / m_l
b = np.sqrt(1 - r)
share_naive = r / (1 - r) * (np.arctanh(b) / b - 1)
share_quad = quad(lambda c: (c**2 / m_l) / (c**2 / m_l + (1 - c**2) / m_t), 0, 1)[0]
assert abs(share_naive - share_quad) < 1e-9
share_count = np.mean(c_kin * k_shell[2]**2 / m_l
                      / (c_kin * np.tensordot(1 / masses, k_shell**2, axes=1)))
assert abs(share_count - 1 / 3) < 5 * 0.3 / np.sqrt(n_shell)

# --- acoustic rate at E = kT: closed form against the surface integral
rate0 = (np.sqrt(2) * (m_dos * m0)**1.5 * kT * (Xi * q_e)**2 * np.sqrt(kT)
         / (np.pi * hbar**4 * rho * s_long**2))
area0, grad0 = surface_element(0.3, 0.7, kT / q_e, 0.0)
states0 = 4 * np.pi * area0 / grad0 / (2 * np.pi)**3 / (q_e * 1e-27)
rate_surface = 2 * np.pi / hbar * (Xi * q_e)**2 * kT / (rho * s_long**2) * states0
assert abs(rate_surface / rate0 - 1) < 1e-4
tau0 = 1 / rate0


# --- Monte Carlo simulation with both rules
def directions(rule, n):
    u = 2 * rng.random(n) - 1
    phi = 2 * np.pi * rng.random(n)
    s = np.sqrt(1 - u**2)
    d = np.array([s * np.cos(phi), s * np.sin(phi), u])
    if rule == "naive":                       # d is the direction of k
        d = d / root_m[:, None]
        d = d / np.sqrt((d**2).sum(axis=0))
    return d


def simulate(rule, g, pairs=40000, burn=40, steps=240, rate_max=4.0):
    """Null-collision simulation of mirrored pairs, force g along x and z.

    Returns time-averaged w and growth rate of the squared displacement / 2,
    each with its standard error, for the three axes."""
    force = np.array([g, 0.0, g])[None, :, None]
    d = directions(rule, pairs)
    w = np.sqrt(2 * rng.gamma(1.5, size=pairs)) * np.stack([d, -d])
    x = np.zeros_like(w)
    total = np.zeros_like(w)
    for step in range(steps):
        t = rng.exponential(1 / rate_max, pairs)
        x += w * t + 0.5 * force * t**2
        w = w + force * t
        if step >= burn:
            total += w
        speed2 = (w**2).sum(axis=1)
        hit = rng.random(pairs) < np.sqrt(speed2 / 2) / rate_max
        d = directions(rule, pairs)
        new = np.sqrt(speed2)[:, None, :] * np.stack([d, -d])
        w = np.where(hit[:, None, :], new, w)
        if step == burn - 1:
            x_burn = x.copy()
    drift = total.mean(axis=0) / (steps - burn)
    growth = (x[0]**2 - x_burn[0]**2) * rate_max / (2 * (steps - burn))
    root_n = np.sqrt(pairs)
    return (drift.mean(axis=1), drift.std(axis=1) / root_n,
            growth.mean(axis=1), growth.std(axis=1) / root_n)


mean_tau = 2 / np.sqrt(np.pi)                 # Maxwell average of E^-0.5
shares = {"sphere": (1 / 3, 1 / 3), "naive": (share_naive, (1 - share_naive) / 2)}
g_test = 0.02
results, simulated = {}, {}
for rule, (s_l, s_t) in shares.items():
    drift, drift_err, _, _ = simulate(rule, g_test)
    _, _, growth, growth_err = simulate(rule, 0.0)
    for name, axis, share, mass in (("l", 2, s_l, m_l), ("t", 0, s_t, m_t)):
        mob, dif = (1 - share) * mean_tau, 2 * share * mean_tau
        mob_mc, mob_err = drift[axis] / g_test, drift_err[axis] / g_test
        # 3 % allows for heating and slow electrons in the finite test field
        assert abs(mob_mc - mob) < 4 * mob_err + 0.03 * mob
        assert abs(growth[axis] - dif) < 4.5 * growth_err[axis]
        simulated[rule, name] = (mob, mob_mc, mob_err, dif, growth[axis], growth_err[axis])
        results[rule, name] = (mob * q_e * tau0 / (mass * m0) * 1e4,
                               dif * kT * tau0 / (mass * m0) * 1e4)
    results[rule, "avg"] = tuple((results[rule, "l"][i] + 2 * results[rule, "t"][i]) / 3
                                 for i in (0, 1))

# --- measures of neglected effects (not the resulting changes in mobility)
mean_E = 1.5 * kT
n_pair = 200000
w1, w2 = directions("sphere", n_pair), directions("sphere", n_pair)
Xi_d, Xi_u = 1.0, 10.0                        # rough anisotropic potentials, eV


def coupling(dw):
    qv = root_m[:, None] * dw
    c2 = qv[2]**2 / (qv**2).sum(axis=0)
    return (Xi_d + Xi_u * c2)**2 / s_long**2 + Xi_u**2 * c2 * (1 - c2) / s_trans**2


B = coupling(w2 - w1)
tau_ratio = np.mean(B * (w2 - w1)[0]**2) / np.mean(B * (w2 - w1)[2]**2)
B_eq = coupling(w2 - np.array([[1.0], [0.0], [0.0]]))
share_eq = np.mean(B_eq * w2[2]**2) / np.mean(B_eq)
q_mean = (np.sqrt(2 * m0 * mean_E) / hbar
          * np.mean(np.sqrt(((root_m[:, None] * (w2 - w1))**2).sum(axis=0))))
phonon_ratio = hbar * s_long * q_mean / kT

E_th = kT * rng.gamma(1.5, size=200000)
rate_iv = 0.0
for meV, D8, valleys in ((12, 0.5, 1), (19, 0.8, 1), (62, 11, 1),
                         (19, 0.3, 4), (47, 2, 4), (59, 2, 4)):
    e_ph = meV * 1e-3 * q_e
    N_ph = 1 / np.expm1(e_ph / kT)
    D = D8 * 1e10 * q_e
    pre = valleys * D**2 * (m_dos * m0)**1.5 / (np.sqrt(2) * np.pi * rho * hbar**2 * e_ph)
    rate_iv += pre * np.mean(N_ph * np.sqrt(E_th + e_ph)
                             + (N_ph + 1) * np.sqrt(np.maximum(E_th - e_ph, 0)))
iv_ratio = rate_iv / (rate0 * np.mean(np.sqrt(E_th / kT)))

eps = 11.7 * const.epsilon_0
b_bh = 24 * m_dos * m0 * eps * kT**2 / (hbar**2 * q_e**2 * donors)
mu_imp = (128 * np.sqrt(2 * np.pi) * eps**2 * kT**1.5
          / (q_e**3 * np.sqrt(m_dos * m0) * donors
             * (np.log1p(b_bh) - b_bh / (1 + b_bh)))) * 1e4
N_c = 12 * (m_dos * m0 * kT / (2 * np.pi * hbar**2))**1.5
mu_avg = results["sphere", "avg"][0]
F_heat = s_long / (mu_avg * 1e-4) / 100

print(f"m_l, m_t, density-of-states mass = {m_l}, {m_t}, {m_dos:.4f} m0")
print(f"T = {T:.0f} K, kT = {kT/q_e*1e3:.3f} meV")
print(f"acoustic potential = {Xi} eV, density = {rho:.0f} kg/m3")
print(f"sound speeds long., transv. = {s_long:.0f}, {s_trans:.0f} m/s")
print(f"donors = {donors*1e-6:.1e} cm^-3")
print(f"relative density on axis = {relative_density(1.0):.3f}")
print(f"relative density on equator = {relative_density(0.0):.4f}")
print(f"states counted in shell below {E_top} eV = {n_shell}")
print(f"within 30 deg of axis (both ends): counted = {cone_count:.4f}")
print(f"  sphere rule = {cone_sphere:.4f}, naive = {cone_naive:.4f}")
print(f"largest CDF gap: sphere = {gap_sphere:.4f}, naive = {gap_naive:.4f}")
print(f"longitudinal energy share: counted = {share_count:.4f}")
print(f"  naive = {share_naive:.4f}, uniform per area = {share_area:.4f}")
print(f"naive rate asymmetry axis/equator = {(m_l/m_t)**1.5:.2f}")
print(f"acoustic rate at E=kT = {rate0:.3e} 1/s, tau0 = {tau0*1e12:.3f} ps")
print(f"<tau>/tau0 = {mean_tau:.4f}, test force g = {g_test}")
print("scaled mobility and diffusion: formula, simulation, std. error")
for (rule, name), v in simulated.items():
    print(f"  {rule} {name} mobility: {v[0]:.4f}, {v[1]:.4f}, {v[2]:.4f}")
    print(f"  {rule} {name} diffusion: {v[3]:.4f}, {v[4]:.4f}, {v[5]:.4f}")
for (rule, name), (mu, dif) in results.items():
    print(f"{rule} {name}: mu = {mu:.0f} cm2/Vs, D = {dif:.1f} cm2/s, "
          f"D/mu = {dif/mu*1e3:.3f} mV")
mu_n, D_n = results["naive", "avg"]
D_avg = results["sphere", "avg"][1]
print(f"naive/sphere, six valleys: mu {mu_n/mu_avg:.4f}, D {D_n/D_avg:.4f}")
print(f"neglected: nonparabolicity 2*alpha*<E> = {2*alpha*mean_E/q_e:.4f}")
print(f"neglected: acoustic phonon energy / kT = {phonon_ratio:.3f}")
print(f"anisotropic potentials Xi_d, Xi_u = {Xi_d}, {Xi_u} eV")
print(f"  tau_l/tau_t = {tau_ratio:.3f}")
print(f"  long. energy share after equatorial start = {share_eq:.3f}")
print(f"neglected: intervalley/acoustic rate = {iv_ratio:.4f}")
print(f"neglected: impurity-limited mobility = {mu_imp:.2e} cm2/Vs")
print(f"neglected: degeneracy n/N_c = {donors/N_c:.1e}")
print(f"field where drift reaches sound speed = {F_heat:.1f} V/cm")
print("tests ok")
```

Printed output:

```
m_l, m_t, density-of-states mass = 0.92, 0.19, 0.3214 m0
T = 77 K, kT = 6.635 meV
acoustic potential = 9.0 eV, density = 2330 kg/m3
sound speeds long., transv. = 9000, 5300 m/s
donors = 1.0e+13 cm^-3
relative density on axis = 4.842
relative density on equator = 0.4544
states counted in shell below 0.1 eV = 230706
within 30 deg of axis (both ends): counted = 0.3823
  sphere rule = 0.3815, naive = 0.1340
largest CDF gap: sphere = 0.0023, naive = 0.2951
longitudinal energy share: counted = 0.3341
  naive = 0.1563, uniform per area = 0.2800
naive rate asymmetry axis/equator = 10.65
acoustic rate at E=kT = 2.202e+11 1/s, tau0 = 4.541 ps
<tau>/tau0 = 1.1284, test force g = 0.02
scaled mobility and diffusion: formula, simulation, std. error
  sphere l mobility: 0.7523, 0.7327, 0.0096
  sphere l diffusion: 0.7523, 0.7452, 0.0070
  sphere t mobility: 0.7523, 0.7589, 0.0096
  sphere t diffusion: 0.7523, 0.7447, 0.0068
  naive l mobility: 0.9520, 0.9199, 0.0067
  naive l diffusion: 0.3527, 0.3573, 0.0034
  naive t mobility: 0.6524, 0.6280, 0.0103
  naive t diffusion: 0.9520, 0.9566, 0.0088
sphere l: mu = 6530 cm2/Vs, D = 43.3 cm2/s, D/mu = 6.635 mV
sphere t: mu = 31620 cm2/Vs, D = 209.8 cm2/s, D/mu = 6.635 mV
sphere avg: mu = 23257 cm2/Vs, D = 154.3 cm2/s, D/mu = 6.635 mV
naive l: mu = 8264 cm2/Vs, D = 20.3 cm2/s, D/mu = 2.458 mV
naive t: mu = 27422 cm2/Vs, D = 265.5 cm2/s, D/mu = 9.683 mV
naive avg: mu = 21036 cm2/Vs, D = 183.8 cm2/s, D/mu = 8.737 mV
naive/sphere, six valleys: mu 0.9045, D 1.1910
neglected: nonparabolicity 2*alpha*<E> = 0.0100
neglected: acoustic phonon energy / kT = 0.388
anisotropic potentials Xi_d, Xi_u = 1.0, 10.0 eV
  tau_l/tau_t = 0.656
  long. energy share after equatorial start = 0.447
neglected: intervalley/acoustic rate = 0.0898
neglected: impurity-limited mobility = 4.63e+06 cm2/Vs
neglected: degeneracy n/N_c = 2.8e-06
field where drift reaches sound speed = 38.7 V/cm
tests ok
```
